# Wurtzite or zincblende: selecting the stacking of a nanowire layer: test program

```python
"""
Result under test: for two competing nucleation channels with equal prefactors,
    P_W = 1 / (1 + exp(-D / kT)),
the probability that the next nanowire bilayer is wurtzite (W), not zincblende (Z).
D  : zincblende barrier minus wurtzite barrier (eV), free energies at temperature T
kT : thermal energy (eV)
Island model: G(i) = -m*i + g*sqrt(i), i = number of III-V pairs,
m  : driving energy per pair (eV); mu for Z, mu - psi for W
g  : effective edge coefficient (eV); attachment rate proportional to sqrt(i).
The parameters are rough round values in the regime of GaAs nanowires.
"""
import numpy as np
from scipy.constants import k, e, N_A, zero_Celsius
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

K_EV = k / e
T = 750.0
kT = K_EV * T
mu, psi = 0.20, 0.02
barrier_z, barrier_w = 1.20, 1.15
D = barrier_z - barrier_w
interior_barrier_z = 1.50
radius, spacing = 20.0, 0.40
LAST = 60                       # island size counted as irreversibly grown
sizes = np.arange(LAST + 1)
attach = np.sqrt(np.maximum(sizes, 1))   # relative rates; first step has rate 1


def selection(difference, thermal=kT):
    return 1.0 / (1.0 + np.exp(-difference / thermal))


def edge_coefficient(barrier, drive):
    return np.sqrt(4.0 * drive * barrier)


def profile(edge, drive):
    return -drive * sizes + edge * np.sqrt(sizes)


def splitting_probability(profile_w, profile_z, thermal=kT):
    """Solve the two-branch island chain from the empty layer."""
    count = 2 * (LAST - 1) + 1
    matrix = np.eye(count)
    source = np.zeros(count)
    for branch, energy in enumerate((profile_w, profile_z)):
        offset = branch * (LAST - 1)
        matrix[0, offset + 1] -= 0.5
        for i in range(1, LAST):
            row = offset + i
            up = attach[i]
            down = attach[i - 1] * np.exp((energy[i] - energy[i - 1]) / thermal)
            total = up + down
            matrix[row, 0 if i == 1 else row - 1] -= down / total
            if i < LAST - 1:
                matrix[row, row + 1] -= up / total
            elif branch == 0:
                source[row] = up / total
    return np.linalg.solve(matrix, source)[0]


def flux(energy):
    return 1.0 / np.sum(np.exp(energy[:-1] / kT) / attach[:-1])


def shifted(energy, difference):
    result = energy.copy()
    result[1:] -= difference
    return result


# Selection law against the microscopic chain, at several differences and temperatures
p = selection(D)
g_z = edge_coefficient(barrier_z, mu)
g_w = edge_coefficient(barrier_w, mu - psi)
G_z, G_w = profile(g_z, mu), profile(g_w, mu - psi)
for temperature in (730.0, 750.0, 770.0):
    thermal = K_EV * temperature
    for difference in (-0.05, 0.04, 0.05, 0.06):
        direct = splitting_probability(shifted(G_z, difference), G_z, thermal)
        assert abs(direct - selection(difference, thermal)) < 1e-5
p_chain_equal = splitting_probability(shifted(G_z, D), G_z)
assert abs(p - 0.68) < 0.005

# A common changing rate factor exp(t) does not alter the race
rate_w = np.exp(D / kT)
race = quad(lambda t: rate_w * np.exp(t - (rate_w + 1.0) * np.expm1(t)),
            0.0, 8.0, epsabs=1e-11)[0]
assert abs(race - p) < 1e-8

# Barrier heights and critical sizes from direct maximization
def numerical_top(edge, drive):
    found = minimize_scalar(lambda i: drive * i - edge * np.sqrt(i),
                            bounds=(1.0, 40.0), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, -found.fun


critical_z = (g_z / (2.0 * mu)) ** 2
critical_w = (g_w / (2.0 * (mu - psi))) ** 2
top_z, top_w = numerical_top(g_z, mu), numerical_top(g_w, mu - psi)
assert abs(top_z[0] - critical_z) < 1e-4 and abs(top_z[1] - barrier_z) < 1e-8
assert abs(top_w[0] - critical_w) < 1e-4 and abs(top_w[1] - barrier_w) < 1e-8

# Unequal prefactors: flux sum, splitting chain and Gaussian result
prefactor_ratio = np.sqrt(1.0 - psi / mu)
p_prefactor = 1.0 / (1.0 + np.exp(-D / kT) / prefactor_ratio)
p_chain = splitting_probability(G_w, G_z)
p_flux = flux(G_w) / (flux(G_w) + flux(G_z))
assert abs(p_chain - p_flux) < 1e-5
assert abs(p_chain - p_prefactor) < 2e-3

# Sensitivity to the barrier difference and to supersaturation
slope = p * (1.0 - p) / kT
h = 0.001
chain_slope = (splitting_probability(shifted(G_z, D + h), G_z)
               - splitting_probability(shifted(G_z, D - h), G_z)) / (2.0 * h)
assert abs(chain_slope - slope) < 2e-3


def difference_at(supersaturation):
    return (numerical_top(g_z, supersaturation)[1]
            - numerical_top(g_w, supersaturation - psi)[1])


drift = critical_w - critical_z
assert abs((difference_at(mu + h) - difference_at(mu - h)) / (2 * h) - drift) < 1e-3
D_low, D_high = difference_at(mu - 0.02), difference_at(mu + 0.02)

# Count rim and interior sites on a triangular lattice
span = np.arange(-70, 71)
a, b = np.meshgrid(span, span)
distance = spacing * np.sqrt(a * a + a * b + b * b)
rim_sites = int(np.sum((distance <= radius) & (distance > radius - spacing)))
interior_sites = int(np.sum(distance <= radius - spacing))
site_ratio = interior_sites / rim_sites
area_ratio = (radius - spacing) ** 2 / (radius**2 - (radius - spacing) ** 2)
assert abs(site_ratio / area_ratio - 1.0) < 0.10  # finite-lattice count of a thin rim

# Interior channels, first with equal prefactors per site, then unequal ones
interior_barrier_w = interior_barrier_z * mu / (mu - psi)
g_interior = edge_coefficient(interior_barrier_z, mu)
assert abs(numerical_top(g_interior, mu - psi)[1] - interior_barrier_w) < 1e-8
weight_w = rate_w + site_ratio * np.exp((barrier_z - interior_barrier_w) / kT)
weight_z = 1.0 + site_ratio * np.exp((barrier_z - interior_barrier_z) / kT)
p_interior = weight_w / (weight_w + weight_z)
p_combined = prefactor_ratio * weight_w / (prefactor_ratio * weight_w + weight_z)
rates = np.array([flux(G_w), site_ratio * flux(profile(g_interior, mu - psi)),
                  flux(G_z), site_ratio * flux(profile(g_interior, mu))])
assert abs(rates[:2].sum() / rates.sum() - p_combined) < 2e-3
rng = np.random.default_rng(42)
waiting = rng.exponential(size=(400000, 4)) / (rates / rates.sum())
p_sampled = np.mean(np.argmin(waiting, axis=1) < 2)
assert abs(p_sampled - p_combined) < 0.005  # more than six sampling errors

# Runs in a stack of independently selected layers
stack = rng.random(400000) < p
starts = np.sum(stack & ~np.concatenate(([False], stack[:-1])))
sampled_run = stack.sum() / starts
mean_run = 1.0 / (1.0 - p)
assert abs(sampled_run - mean_run) < 0.05
ten_layers = p**10
windows = np.convolve(stack.astype(int), np.ones(10, dtype=int), mode="valid")
assert abs(np.mean(windows == 10) - ten_layers) < 0.004
target = 0.99
D_target = kT * np.log(target / (1.0 - target))
assert abs(splitting_probability(shifted(G_z, D_target), G_z) - target) < 1e-5

print(f"Temperature: {T:.0f} K = {T - zero_Celsius:.0f} deg C")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Barrier difference D: {D:.3f} eV = {D * e * N_A / 1000:.2f} kJ/mol")
print(f"D/kT: {D / kT:.4f} (dimensionless)")
print(f"Boltzmann factor exp(-D/kT): {np.exp(-D / kT):.4f} (dimensionless)")
print(f"Rate ratio W/Z: {rate_w:.3f} (dimensionless)")
print(f"Wurtzite selection probability: {p:.4f} (dimensionless)")
print(f"Zincblende selection probability: {1 - p:.4f} (dimensionless)")
print(f"Equal-prefactor island-chain probability: {p_chain_equal:.4f} (dimensionless)")
print(f"Race with changing common rate: {race:.4f} (dimensionless)")
print(f"Supersaturation mu: {mu:.2f} eV per pair")
print(f"Wurtzite stacking cost psi: {psi:.2f} eV per pair")
print(f"Rim barriers Z, W: {barrier_z:.2f}, {barrier_w:.2f} eV")
print(f"Edge coefficients Z, W: {g_z:.4f}, {g_w:.4f} eV")
print(f"Critical sizes Z, W: {critical_z:.2f}, {critical_w:.2f} pairs")
print(f"Prefactor ratio W/Z: {prefactor_ratio:.4f} (dimensionless)")
print(f"P_W with unequal prefactors, formula: {p_prefactor:.4f} (dimensionless)")
print(f"P_W with unequal prefactors, island chain: {p_chain:.4f} (dimensionless)")
print(f"Sensitivity dP_W/dD: {slope:.3f} per eV")
print(f"P_W at D = 0.04, 0.06 eV: {selection(0.04):.4f}, {selection(0.06):.4f}")
print(f"P_W at 730, 770 K: {selection(D, K_EV*730):.4f}, {selection(D, K_EV*770):.4f}")
print(f"Derivative dD/dmu: {drift:.3f} (dimensionless)")
print(f"D at mu = 0.18, 0.22 eV: {D_low:.4f}, {D_high:.4f} eV")
print(f"P_W at mu = 0.18, 0.22 eV: {selection(D_low):.4f}, {selection(D_high):.4f}")
print(f"Wire radius, site spacing: {radius:.1f}, {spacing:.2f} nm")
print(f"Rim, interior sites: {rim_sites}, {interior_sites} (counts)")
print(f"Interior/rim site ratio: {site_ratio:.2f} (dimensionless)")
print(f"Interior barriers Z, W: {interior_barrier_z:.3f}, {interior_barrier_w:.3f} eV")
print(f"Total relative rates W, Z with interior: {weight_w:.3f}, {weight_z:.3f}")
print(f"P_W with interior nucleation: {p_interior:.4f} (dimensionless)")
print(f"P_W with interior and unequal prefactors: {p_combined:.4f} (dimensionless)")
print(f"P_W from sampled four-channel race: {p_sampled:.4f} (dimensionless)")
print(f"Mean wurtzite run, formula: {mean_run:.2f} layers")
print(f"Mean wurtzite run, sampled: {sampled_run:.2f} layers")
print(f"Probability of ten wurtzite layers: {ten_layers:.4f} (dimensionless)")
print(f"D needed for P_W = {target:.2f}: {D_target:.3f} eV")
print("success")
```

Printed output:

```
Temperature: 750 K = 477 deg C
Thermal energy kT: 0.06463 eV
Barrier difference D: 0.050 eV = 4.82 kJ/mol
D/kT: 0.7736 (dimensionless)
Boltzmann factor exp(-D/kT): 0.4613 (dimensionless)
Rate ratio W/Z: 2.168 (dimensionless)
Wurtzite selection probability: 0.6843 (dimensionless)
Zincblende selection probability: 0.3157 (dimensionless)
Equal-prefactor island-chain probability: 0.6843 (dimensionless)
Race with changing common rate: 0.6843 (dimensionless)
Supersaturation mu: 0.20 eV per pair
Wurtzite stacking cost psi: 0.02 eV per pair
Rim barriers Z, W: 1.20, 1.15 eV
Edge coefficients Z, W: 0.9798, 0.9099 eV
Critical sizes Z, W: 6.00, 6.39 pairs
Prefactor ratio W/Z: 0.9487 (dimensionless)
P_W with unequal prefactors, formula: 0.6728 (dimensionless)
P_W with unequal prefactors, island chain: 0.6728 (dimensionless)
Sensitivity dP_W/dD: 3.343 per eV
P_W at D = 0.04, 0.06 eV: 0.6500, 0.7167
P_W at 730, 770 K: 0.6889, 0.6799
Derivative dD/dmu: 0.389 (dimensionless)
D at mu = 0.18, 0.22 eV: 0.0396, 0.0559 eV
P_W at mu = 0.18, 0.22 eV: 0.6485, 0.7037
Wire radius, site spacing: 20.0, 0.40 nm
Rim, interior sites: 342, 8719 (counts)
Interior/rim site ratio: 25.49 (dimensionless)
Interior barriers Z, W: 1.500, 1.667 eV
Total relative rates W, Z with interior: 2.186, 1.246
P_W with interior nucleation: 0.6370 (dimensionless)
P_W with interior and unequal prefactors: 0.6248 (dimensionless)
P_W from sampled four-channel race: 0.6245 (dimensionless)
Mean wurtzite run, formula: 3.17 layers
Mean wurtzite run, sampled: 3.17 layers
Probability of ten wurtzite layers: 0.0225 (dimensionless)
D needed for P_W = 0.99: 0.297 eV
success
```
